# Silicon 220 structure factor from a symmetric-Laue Pendellösung period: test program

```python
"""
Result under test: for a perfect crystal in symmetric Laue geometry,
    |F| = pi V c^2 cos(theta) / (wavelength C period)      (atomic units)
F: structure factor in electrons per cubic cell; V: cell volume;
theta: Bragg angle; C: 1 for sigma and |cos(2 theta)| for pi polarization;
period: thickness period of the diffracted intensity at exact Bragg setting.
The check solves a four-beam wave equation with an SI susceptibility.
Simulation lengths are in angstrom. Time dependence is exp(-i omega t).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import toeplitz
from scipy.optimize import minimize_scalar
from scipy.special import itj0y0, jn_zeros
from pyscf import gto, scf, dft

ANGSTROM = 1e-10
MICRON = 1e4  # angstrom
BOHR = sc.physical_constants["Bohr radius"][0] / ANGSTROM
lattice = sc.physical_constants["lattice parameter of silicon"][0] / ANGSTROM
wavelength = 0.709
period = 36.4 * MICRON


def bragg_angle(wave):
    return np.arcsin(wave * np.sqrt(8) / (2 * lattice))


def recover_structure_factor(period_a, wave_a, polarization=1.0):
    """Inversion in atomic units, with input lengths in angstrom."""
    volume = (lattice / BOHR)**3
    light_speed = 1 / sc.alpha
    return (np.pi * volume * light_speed**2 * np.cos(bragg_angle(wave_a))
            / ((wave_a / BOHR) * polarization * (period_a / BOHR)))


def susceptibility(structure_factor, wave):
    """Driven free-electron response, evaluated from SI constants."""
    omega = 2 * np.pi * sc.c / (wave * ANGSTROM)
    density = np.conj(structure_factor) / (lattice * ANGSTROM)**3
    return -density * sc.e**2 / (sc.m_e * sc.epsilon_0 * omega**2)


def crystal_wave(factors, wave, eta=0.0, polarization="sigma"):
    """Return a function giving four beam amplitudes at chosen depths."""
    k = 2 * np.pi / wave
    h = 2 * np.pi * np.sqrt(8) / lattice
    chi = np.array([susceptibility(f, wave) for f in factors] + [0.0])
    coupling = toeplitz(chi, chi)  # equal +h and -h components
    shift = eta * k**2 * abs(chi[1]) / h
    tangential = np.diag((np.array([-1.5, -0.5, 0.5, 1.5]) * h + shift) / k)
    identity = np.eye(4)
    if polarization == "sigma":
        matrix = identity + coupling - tangential @ tangential
    else:
        epsilon = identity + coupling
        matrix = epsilon @ (identity - tangential
                            @ np.linalg.inv(epsilon) @ tangential)
    squared_kz, modes = np.linalg.eig(matrix)
    kz = k * np.sqrt(squared_kz + 0j)
    weights = np.linalg.solve(modes, np.array([0, 1, 0, 0], dtype=complex))

    def amplitudes(depth):
        depth = np.atleast_1d(depth)
        return modes @ (weights[:, None] * np.exp(1j * np.outer(kz, depth)))
    return amplitudes


def first_minimum(amplitudes):
    """Locate the first nonzero-thickness minimum of diffracted intensity."""
    depths = np.linspace(0, 80 * MICRON, 401)
    intensity = abs(amplitudes(depths)[2])**2
    inside = ((intensity[1:-1] < intensity[:-2])
              & (intensity[1:-1] <= intensity[2:]))
    index = np.flatnonzero(inside)[0] + 1
    answer = minimize_scalar(
        lambda t: abs(amplitudes(t)[2, 0])**2,
        bounds=(depths[index - 1], depths[index + 1]),
        method="bounded", options={"xatol": 0.1})
    return answer.x


theta = bragg_angle(wavelength)
factor = recover_structure_factor(period, wavelength)
chi_h = abs(susceptibility(factor, wavelength))
s_value = np.sin(theta) / wavelength

# Phase sum over the eight atomic positions in the cubic cell.
face_sites = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
sites = np.vstack([face_sites, face_sites + 0.25])
phase_220 = abs(np.exp(2j * np.pi * sites @ np.array([2, 2, 0])).sum())
phase_440 = abs(np.exp(2j * np.pi * sites @ np.array([4, 4, 0])).sum())
assert abs(phase_220 - 8) < 1e-12 and abs(phase_440 - 8) < 1e-12

# Free-atom form factor, spherically averaged over the electron density.
atom = gto.M(atom="Si 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
mean_field = scf.ROHF(atom)
mean_field.kernel()
assert mean_field.converged
grid = dft.gen_grid.Grids(atom)
grid.level = 4
grid.build()
orbitals = dft.numint.eval_ao(atom, grid.coords)
density_matrix = np.asarray(mean_field.make_rdm1()).sum(axis=0)
electron_density = np.einsum("gi,ij,gj->g", orbitals, density_matrix,
                             orbitals, optimize=True)
radius = np.linalg.norm(grid.coords, axis=1)


def form_factor(s):
    q = 4 * np.pi * s * BOHR
    return np.sum(grid.weights * electron_density
                  * np.sinc(q * radius / np.pi))


assert abs(form_factor(0.0) - 14) < 1e-3
atomic_f = form_factor(s_value)

# Rough room-temperature inputs used only for comparison and error sizes.
rough_B = 0.46          # angstrom squared
rough_f_real = 0.08     # electrons per atom
rough_f_imag = 0.07     # electrons per atom
room_temperature = 295.0
thermal = np.exp(-rough_B * s_value**2)
estimated_factor = phase_220 * (atomic_f + rough_f_real) * thermal
assert abs(estimated_factor / factor - 1) < 0.03  # free-atom approximation

# Four-beam solution against the given period.
factor_440 = phase_440 * form_factor(2 * s_value) * thermal**4
real_factors = [8 * 14.0, factor, factor_440]
sigma_wave = crystal_wave(real_factors, wavelength)
sigma_minimum = first_minimum(sigma_wave)
assert abs(sigma_minimum / period - 1) < 1e-4
assert abs(abs(sigma_wave(period / 2)[2, 0])**2 - 1) < 1e-4

# A separate forward simulation followed by inversion.
trial_wave, trial_factor = 1.2, 45.0
trial_period = first_minimum(
    crystal_wave([112.0, trial_factor, 20.0], trial_wave))
trial_recovered = recover_structure_factor(trial_period, trial_wave)
assert abs(trial_recovered / trial_factor - 1) < 1e-4

# Magnetic-field equation tests the pi-polarization factor.
pi_minimum = first_minimum(
    crystal_wave(real_factors, wavelength, polarization="pi"))
assert abs(pi_minimum * np.cos(2 * theta) / period - 1) < 1e-4

# Misset changes both fringe spacing and peak height.
misset_wave = crystal_wave(real_factors, wavelength, eta=1.0)
misset_minimum = first_minimum(misset_wave)
assert abs(misset_minimum * np.sqrt(2) / period - 1) < 1e-4
assert abs(abs(misset_wave(misset_minimum / 2)[2, 0])**2 - 0.5) < 1e-4
arcsecond = np.pi / (180 * 3600)
eta_tenth = 0.1 * arcsecond * np.sin(2 * theta) / chi_h
# Direct angular conversion of 0.1 arcsecond to the dimensionless misset.
k_vacuum = 2 * np.pi / wavelength
h_vector = 2 * np.pi * np.sqrt(8) / lattice
delta_k = k_vacuum * (np.sin(theta + 0.1 * arcsecond) - np.sin(theta))
eta_direct = delta_k * h_vector / (k_vacuum**2 * chi_h)
assert abs(eta_tenth / eta_direct - 1) < 1e-5
misset_factor = factor / np.sqrt(1 + eta_tenth**2)

# Absorption: fringe shift and attenuation far from the reflection.
complex_factors = [112 + 8j * rough_f_imag,
                   factor + 8j * rough_f_imag * thermal,
                   factor_440 + 8j * rough_f_imag * thermal**4]
absorbed_minimum = first_minimum(crystal_wave(complex_factors, wavelength))
absorption = (2 * np.pi / wavelength
              * susceptibility(complex_factors[0], wavelength).imag)
far_wave = crystal_wave(complex_factors, wavelength, eta=300.0)
far_loss = -np.log(abs(far_wave(period)[1, 0])**2)
predicted_loss = absorption * period / np.cos(theta)
assert abs(far_loss / predicted_loss - 1) < 0.02  # finite misset
absorption_shift = (recover_structure_factor(absorbed_minimum, wavelength)
                    - recover_structure_factor(sigma_minimum, wavelength))
modulus_excess = abs(complex_factors[1]) - factor
assert abs(absorption_shift) < 0.05 and modulus_excess < 0.01

# Angle-integrated intensity by quadrature against its Bessel integral.
eta_grid = np.linspace(-300, 300, 240001)


def integrated_intensity(thickness_phase):
    root = np.sqrt(1 + eta_grid**2)
    values = np.sin(thickness_phase * root)**2 / root**2
    return np.trapezoid(values, eta_grid) + 1 / 300 if hasattr(
        np, "trapezoid") else np.trapz(values, eta_grid) + 1 / 300


for phase in (0.7, 1.7, 3.1):
    expected = np.pi / 2 * itj0y0(2 * phase)[0]
    assert abs(integrated_intensity(phase) - expected) < 1e-4
zeros = jn_zeros(0, 4)
for phase in zeros[[1, 3]] / 2:
    center = integrated_intensity(phase)
    assert center < integrated_intensity(0.97 * phase)
    assert center < integrated_intensity(1.03 * phase)
first_ratio = zeros[1] / (2 * np.pi)
spacing_ratio = (zeros[3] - zeros[1]) / (2 * np.pi)

factor_low = recover_structure_factor(period + 0.05 * MICRON, wavelength)
factor_high = recover_structure_factor(period - 0.05 * MICRON, wavelength)
assert 67.5 < factor < 68.5
photon_energy = sc.h * sc.c / (wavelength * ANGSTROM * sc.e)
temperature_change = -factor * rough_B * s_value**2 * 10 / room_temperature


def show(label, value, unit="", digits=6):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Input wavelength", wavelength, "angstrom")
show("Input intensity period", period / MICRON, "micrometre")
show("Silicon lattice parameter", lattice, "angstrom", 7)
show("Photon energy", photon_energy, "eV")
show("220 plane spacing", lattice / np.sqrt(8), "angstrom")
show("Cubic cell volume", lattice**3, "angstrom^3")
show("Bragg angle", np.degrees(theta), "degree")
show("Cosine of Bragg angle", np.cos(theta))
show("Wavelength in atomic units", wavelength / BOHR, "bohr")
show("Cell volume in atomic units", (lattice / BOHR)**3, "bohr^3")
show("Period in atomic units", period / BOHR, "bohr")
show("Speed of light in atomic units", 1 / sc.alpha, "a.u.")
show("Susceptibility modulus for 220", chi_h)
show("Recovered structure-factor modulus", factor, "electrons/cell", 5)
show("F for period larger by 0.05 micrometre", factor_low, "electrons/cell", 5)
show("F for period smaller by 0.05 micrometre", factor_high, "electrons/cell", 5)
show("Phase-sum modulus for 220", phase_220)
show("Recovered F per atom", factor / 8, "electrons", 5)
show("Four-beam first minimum", sigma_minimum / MICRON, "micrometre", 7)
show("Four-beam shift of minimum", 1e6 * (sigma_minimum / period - 1), "ppm", 3)
show("Second test: input F", trial_factor, "electrons/cell")
show("Second test: wavelength", trial_wave, "angstrom")
show("Second test: simulated period", trial_period / MICRON, "micrometre")
show("Second test: recovered F", trial_recovered, "electrons/cell")
show("sin(theta)/wavelength", s_value, "1/angstrom")
show("ROHF/cc-pVTZ free-atom form factor", atomic_f, "electrons", 5)
show("Rough Debye-Waller B", rough_B, "angstrom^2")
show("Rough real dispersion correction", rough_f_real, "electrons/atom")
show("Rough imaginary dispersion correction", rough_f_imag, "electrons/atom")
show("Thermal amplitude factor", thermal, "", 4)
show("Free-atom estimate of F", estimated_factor, "electrons/cell", 4)
show("Estimate minus recovered F", estimated_factor - factor, "electrons/cell", 2)
show("Pi-polarization factor", np.cos(2 * theta), "", 5)
show("Pi-polarization period", pi_minimum / MICRON, "micrometre", 5)
show("F if data were wrongly assigned to pi",
     recover_structure_factor(period, wavelength, np.cos(2 * theta)),
     "electrons/cell", 5)
show("Angular misset for eta=1", chi_h / np.sin(2 * theta) / arcsecond,
     "arcsecond", 4)
show("Eta for 0.1 arcsecond misset", eta_tenth, "", 3)
show("F corrected for 0.1 arcsecond misset", misset_factor, "electrons/cell", 5)
show("Period at eta=1", misset_minimum / MICRON, "micrometre", 5)
show("Linear absorption coefficient", absorption * 1e8, "1/cm", 3)
show("Ordinary absorption exponent over one period", predicted_loss, "", 3)
show("Apparent F shift from absorption", absorption_shift, "electrons/cell", 2)
show("Modulus excess from imaginary F", modulus_excess, "electrons/cell", 2)
show("F change for 10 K warming if B were proportional to temperature",
     temperature_change, "electrons/cell", 2)
show("Integrated first minimum / period", first_ratio, "", 5)
show("Integrated first minima spacing / period", spacing_ratio, "", 5)
show("F if 36.4 micrometre is integrated first minimum",
     factor * first_ratio, "electrons/cell", 5)
show("F if 36.4 micrometre is integrated minima spacing",
     factor * spacing_ratio, "electrons/cell", 5)
print("every check passed")
```

It prints:

```
Input wavelength: 0.709 angstrom
Input intensity period: 36.4 micrometre
Silicon lattice parameter: 5.431021 angstrom
Photon energy: 17487.2 eV
220 plane spacing: 1.92016 angstrom
Cubic cell volume: 160.193 angstrom^3
Bragg angle: 10.639 degree
Cosine of Bragg angle: 0.98281
Wavelength in atomic units: 1.33982 bohr
Cell volume in atomic units: 1081.04 bohr^3
Period in atomic units: 687860 bohr
Speed of light in atomic units: 137.036 a.u.
Susceptibility modulus for 220: 1.91432e-06
Recovered structure-factor modulus: 68.012 electrons/cell
F for period larger by 0.05 micrometre: 67.919 electrons/cell
F for period smaller by 0.05 micrometre: 68.105 electrons/cell
Phase-sum modulus for 220: 8
Recovered F per atom: 8.5015 electrons
Four-beam first minimum: 36.40026 micrometre
Four-beam shift of minimum: 7.17 ppm
Second test: input F: 45 electrons/cell
Second test: wavelength: 1.2 angstrom
Second test: simulated period: 31.4165 micrometre
Second test: recovered F: 45 electrons/cell
sin(theta)/wavelength: 0.260396 1/angstrom
ROHF/cc-pVTZ free-atom form factor: 8.706 electrons
Rough Debye-Waller B: 0.46 angstrom^2
Rough real dispersion correction: 0.08 electrons/atom
Rough imaginary dispersion correction: 0.07 electrons/atom
Thermal amplitude factor: 0.9693
Free-atom estimate of F: 68.13 electrons/cell
Estimate minus recovered F: 0.12 electrons/cell
Pi-polarization factor: 0.93183
Pi-polarization period: 39.063 micrometre
F if data were wrongly assigned to pi: 72.987 electrons/cell
Angular misset for eta=1: 1.088 arcsecond
Eta for 0.1 arcsecond misset: 0.0919
F corrected for 0.1 arcsecond misset: 67.726 electrons/cell
Period at eta=1: 25.739 micrometre
Linear absorption coefficient: 14 1/cm
Ordinary absorption exponent over one period: 0.0517
Apparent F shift from absorption: 0.0042 electrons/cell
Modulus excess from imaginary F: 0.0022 electrons/cell
F change for 10 K warming if B were proportional to temperature: -0.072 electrons/cell
Integrated first minimum / period: 0.87855
Integrated first minima spacing / period: 0.99813
F if 36.4 micrometre is integrated first minimum: 59.752 electrons/cell
F if 36.4 micrometre is integrated minima spacing: 67.885 electrons/cell
every check passed
```
